# Tetragonal variant fractions from polarization and strain by nonnegative least squares: a program that tests the result

```python
"""
Recovery of six tetragonal variant fractions from average polarization and strain.
Result under test: weighted least squares on the simplex (fractions >= 0, sum 1)
is solved exactly by one NNLS call followed by normalization; the fractions are
unique when the data matrix with the closure row has rank 6; noise follows the
stated covariance in the interior and is clipped at a bound.
Symbols: order of variants x+, x-, y+, y-, z+, z-; P_S spontaneous polarization
(uC/cm2); E_C, E_A spontaneous strains along and across the polar axis (1e-3);
D = E_C - E_A; SIG_P, SIG_E standard deviations of one reading component.
A reading is (Px, Py, Pz, strain_xx, strain_yy, strain_zz).
"""
from itertools import combinations
import numpy as np
from scipy.constants import epsilon_0
from scipy.linalg import null_space
from scipy.optimize import linprog, nnls

rng = np.random.default_rng(12345)
P_S, E_C, E_A = 26.0, 7.5, -3.5
D = E_C - E_A
SIG_P, SIG_E = 0.5, 0.1
SIG = np.array([SIG_P] * 3 + [SIG_E] * 3)
AXES = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
A = np.vstack([P_S * AXES.T, E_A + D * (AXES.T ** 2)])
AW = A / SIG[:, None]
ONES = np.ones((1, 6))


def fit_nnls(reading, kappa=30.0):
    """Simplex-constrained weighted fit by one NNLS call."""
    lifted = AW - (reading / SIG)[:, None]
    matrix = np.vstack([lifted, kappa * ONES])
    h = nnls(matrix, np.r_[np.zeros(6), kappa])[0]
    return h / h.sum()


def face_map(support):
    """Affine map from weighted reading to the fit on one face (sum = 1)."""
    k = len(support)
    a = AW[:, support]
    kkt = np.zeros((k + 1, k + 1))
    kkt[:k, :k] = a.T @ a
    kkt[:k, k] = kkt[k, :k] = 1.0
    rhs = np.zeros((k + 1, 7))
    rhs[:k, :6] = a.T
    rhs[k, 6] = 1.0
    sol = np.linalg.solve(kkt, rhs)[:k]
    return list(support), sol[:, :6], sol[:, 6]


FULL = face_map(list(range(6)))
FACES = [face_map(list(s)) for k in range(1, 6)
         for s in combinations(range(6), k)]


def fit_faces(readings):
    """Same minimum by enumeration of all faces, for many readings at once."""
    mw = np.atleast_2d(readings) / SIG
    out = mw @ FULL[1].T + FULL[2]
    bad = np.where(out.min(axis=1) < 0)[0]
    if len(bad) == 0:
        return out
    m = mw[bad]
    best = np.full(len(bad), np.inf)
    chosen = np.zeros((len(bad), 6))
    for support, gain, offset in FACES:
        part = m @ gain.T + offset
        cost = np.sum((part @ AW[:, support].T - m) ** 2, axis=1)
        better = (part.min(axis=1) >= 0) & (cost < best)
        best[better] = cost[better]
        rows = np.where(better)[0]
        chosen[rows] = 0.0
        chosen[np.ix_(rows, support)] = part[rows]
    out[bad] = chosen
    return out


def free_fit(reading, ps=P_S, d=D):
    """Derived closed form: closure kept, bounds ignored."""
    p = reading[:3] / ps
    g = 1 / 3 + (reading[3:] - reading[3:].mean()) / d
    return np.column_stack([(g + p) / 2, (g - p) / 2]).ravel()


def misfit(f, reading):
    return np.sum(((A @ f - reading) / SIG) ** 2)


def lp_ranges(rows, values):
    """Smallest and largest value of each fraction allowed by exact data."""
    eq, rhs = np.vstack([rows, ONES]), np.r_[values, 1.0]
    result = []
    for i in range(6):
        pair = []
        for sign in (1, -1):
            r = linprog(sign * np.eye(6)[i], A_eq=eq, b_eq=rhs,
                        bounds=(0, 1), method="highs")
            assert r.status == 0
            pair.append(sign * r.fun)
        result.append(pair)
    return np.array(result)


def show(label, values, digits=4):
    print(label + ": " + " ".join(f"{v:.{digits}f}" for v in values))


# Volume averages of an explicit domain map, then recovery of counted fractions
labels = rng.choice(6, size=(16, 16, 16), p=[.1, .2, .05, .15, .3, .2]).ravel()
n = AXES[labels]
mean_p = (P_S * n).mean(axis=0)
local_strain = E_A * np.eye(3) + D * n[:, :, None] * n[:, None, :]
mean_e = local_strain.mean(axis=0)
counted = np.bincount(labels, minlength=6) / len(labels)
assert np.allclose(mean_e - np.diag(np.diag(mean_e)), 0, atol=1e-12)
map_reading = np.r_[mean_p, np.diag(mean_e)]
assert np.allclose(fit_nnls(map_reading), counted, atol=1e-8)
assert np.allclose(free_fit(map_reading), counted, atol=1e-10)

# NNLS reduction against face enumeration, including readings far off the simplex
trials = rng.dirichlet(np.ones(6) * 0.5, 300) @ A.T
trials += 10 * SIG * rng.standard_normal(trials.shape)
by_faces = fit_faces(trials)
by_nnls = np.array([fit_nnls(t) for t in trials])
by_nnls_2 = np.array([fit_nnls(t, 100.0) for t in trials])
solver_gap = np.abs(by_faces - by_nnls).max()
assert solver_gap < 1e-7 and np.abs(by_faces - by_nnls_2).max() < 1e-7
assert np.mean(by_faces.min(axis=1) < 1e-12) > 0.5
offset = np.r_[np.zeros(3), np.ones(3)]
assert np.abs(fit_faces(trials + offset) - by_faces).max() < 1e-7

# Ranks with the closure row
ranks = [np.linalg.matrix_rank(np.vstack([AW[rows], ONES])) for rows in
         ([0, 1, 2], [3, 4, 5], [0, 1, 2, 5], [0, 1, 2, 4, 5], list(range(6)))]
assert ranks == [4, 3, 5, 6, 6]

# Noise gain on the closure plane, and cost of leaving closure out
singular = np.linalg.svd(AW @ null_space(ONES), compute_uv=False)
sv_p, sv_e = np.sqrt(2) * P_S / SIG_P, np.sqrt(2) * D / SIG_E
assert np.allclose(np.sort(singular), np.sort([sv_p] * 3 + [sv_e] * 2))
open_cov = np.linalg.inv(AW.T @ AW)
sd_total_open = np.sqrt(open_cov.sum())
assert np.isclose(sd_total_open, np.sqrt(3) * SIG_E / abs(E_C + 2 * E_A))

# Covariance of the free fit and its check by resampling in the interior
C = FULL[1] @ FULL[1].T
sd = 0.5 * np.sqrt(2 / 3 * (SIG_E / D) ** 2 + (SIG_P / P_S) ** 2)
inside = np.array([.15, .15, .15, .15, .25, .15])
draws = A @ inside + SIG * rng.standard_normal((20000, 6))
sd_mc = fit_faces(draws).std(axis=0)
assert np.allclose(np.sqrt(np.diag(C)), sd)
assert np.allclose(sd_mc, sd, rtol=0.03)

# Worked reading: known fractions plus chosen errors
truth = np.array([.10, .05, .06, .04, .75, .00])
reading = np.array([1.1, 0.9, 20.1, -1.80, -2.45, 4.60])
free = free_fit(reading)
assert np.allclose(free, FULL[1] @ (reading / SIG) + FULL[2], atol=1e-9)
fit = fit_nnls(reading)
k = int(np.argmin(free))
assert free[k] < 0 and np.sum(fit < 1e-12) == 1
assert np.allclose(fit, free - C[:, k] * free[k] / C[k, k], atol=1e-8)
chi_free, chi_fit = misfit(free, reading), misfit(fit, reading)
rise = free[k] ** 2 / C[k, k]
assert np.isclose(chi_fit - chi_free, rise, rtol=1e-6)

# Ambiguity left by incomplete data
p_fit, g_fit = fit[::2] - fit[1::2], fit[::2] + fit[1::2]
slack = 1 - np.abs(p_fit).sum()
range_p = lp_ranges(AXES.T, p_fit)
low = np.column_stack([np.maximum(p_fit, 0), np.maximum(-p_fit, 0)]).ravel()
assert np.allclose(range_p, np.column_stack([low, low + slack / 2]), atol=1e-6)
range_e = lp_ranges((AXES.T ** 2)[:2], g_fit[:2])
assert np.allclose(range_e, np.column_stack([0 * low, np.repeat(g_fit, 2)]),
                   atol=1e-6)
edge = lp_ranges(AXES.T, np.array([0.3, -0.2, 0.5]))
edge_width = np.max(edge[:, 1] - edge[:, 0])
assert edge_width < 1e-6

# Resampling about the fitted prediction
boot = fit_faces(A @ fit + SIG * rng.standard_normal((20000, 6)))
b_lo, b_hi = np.percentile(boot, [2.5, 97.5], axis=0)

# A truly absent variant: clipped normal distribution
absent = fit_faces(A @ truth + SIG * rng.standard_normal((40000, 6)))[:, 5]
zero_share = np.mean(absent < 1e-12)
assert abs(zero_share - 0.5) < 0.015
assert abs(absent.mean() - sd / np.sqrt(2 * np.pi)) < 0.02 * sd


def coverage(true_f, n_exp=800, n_boot=300):
    """Share of synthetic experiments whose 95 % interval holds the truth."""
    fits = fit_faces(A @ true_f + SIG * rng.standard_normal((n_exp, 6)))
    sims = (fits @ A.T)[:, None, :]
    sims = sims + SIG * rng.standard_normal((n_exp, n_boot, 6))
    refits = fit_faces(sims.reshape(-1, 6)).reshape(n_exp, n_boot, 6)
    lo, hi = np.percentile(refits, [2.5, 97.5], axis=1)
    return np.mean((lo <= true_f + 1e-12) & (true_f <= hi + 1e-12), axis=0)


cover_in, cover_edge = coverage(inside), coverage(truth)
assert np.all(np.abs(cover_in - 0.95) < 0.04)
assert cover_edge.min() > 0.85

# Neglected effects, rough material values, as shifts of the free fit
field = 1e5                                    # V/m, equals 1 kV/cm
eps_a, d33 = 4000.0, 90e-12                    # relative; m/V
extra_p = epsilon_0 * eps_a * field * 100      # uC/cm2
extra_piezo = d33 * field * 1e3                # 1e-3 strain
stress, s33, s13 = 10e6, 16e-12, -5e-12        # Pa; 1/Pa
extra_e = stress * np.array([s13, s13, s33]) * 1e3
ratio = (1 + E_C * 1e-3) / (1 + E_A * 1e-3)
tilt = 2 * np.arctan(ratio) - np.pi / 2
tilt_p = P_S * truth[4] * np.sin(tilt)
clean = A @ truth


def shift(change, **model):
    return np.abs(free_fit(clean + change, **model) - truth).max()


shift_field = shift(np.array([extra_p, 0, 0, 0, 0, 0]))
shift_piezo = shift(np.array([0, 0, 0, 0, 0, extra_piezo]))
shift_stress = shift(np.r_[np.zeros(3), extra_e])
shift_tilt = shift(np.array([tilt_p, 0, 0, 0, 0, 0]))
shift_ps = shift(np.zeros(6), ps=1.02 * P_S)
shift_d = shift(np.zeros(6), d=1.02 * D)
wall_nm, domain_nm = 5.0, 1000.0
wall_share = wall_nm / domain_nm

print("Variant order: x+ x- y+ y- z+ z-")
print(f"Ps = {P_S:.1f} uC/cm2; e_c = {E_C:.1f}, e_a = {E_A:.1f}, D = {D:.1f} (1e-3)")
print(f"Noise: {SIG_P:.2f} uC/cm2 and {SIG_E:.2f} (1e-3 strain)")
show("True fractions", truth, 2)
show("Error-free polarization (uC/cm2)", clean[:3], 2)
show("Error-free strain (1e-3)", clean[3:], 2)
show("Read polarization (uC/cm2)", reading[:3], 2)
show("Read strain (1e-3)", reading[3:], 2)
print("Ranks with closure: P; strain; P+1 strain; P+2; P+3:", *ranks)
print(f"Singular values: {sv_p:.1f} (three), {sv_e:.1f} (two)")
print(f"SD of total fraction without closure or bounds: {sd_total_open:.3f}")
show("p = P/Ps of reading", reading[:3] / P_S)
show("g from reading with closure", free[::2] + free[1::2])
show("Free fit", free)
show("Bounded fit", fit)
print(f"SD of each fraction, free fit: {sd:.4f}")
show("Covariance column of z- (1e-6)", C[:, k] * 1e6, 1)
print(f"Misfit free, rise, bounded: {chi_free:.3f}, {rise:.3f}, {chi_fit:.3f}")
print(f"Largest NNLS-enumeration gap, 300 readings: {solver_gap:.1e}")
show("Interior resampled SD", sd_mc)
show("Resampled SD about bounded fit", boot.std(axis=0))
show("Resampled mean about bounded fit", boot.mean(axis=0))
show("2.5 % points", b_lo)
show("97.5 % points", b_hi)
print(f"Absent variant: zero share {zero_share:.3f}, mean {absent.mean():.5f}")
print(f"Clipped-normal mean s/sqrt(2 pi): {sd / np.sqrt(2 * np.pi):.5f}")
show("Coverage of 95 % intervals, interior truth", cover_in, 3)
show("Coverage of 95 % intervals, example truth", cover_edge, 3)
print(f"Polarization-only slack S at bounded fit: {slack:.4f}")
show("Minima from polarization of bounded fit", range_p[:, 0])
show("Maxima from polarization of bounded fit", range_p[:, 1])
show("Maxima from strain of bounded fit (minima are 0)", range_e[:, 1])
print(f"Range width for p = (0.3, -0.2, 0.5), rank 4: {abs(edge_width):.1e}")
print("Neglected effects, largest fraction shift:")
print(f" 1 kV/cm along x, eps_r {eps_a:.0f}: {extra_p:.3f} uC/cm2, {shift_field:.4f}")
print(f" 1 kV/cm along z, d33 strain only, {d33*1e12:.0f} pm/V: "
      f"{extra_piezo:.3f} (1e-3), {shift_piezo:.4f}")
print(f" {stress/1e6:.0f} MPa along z, elastic strain only: {extra_e[2]:.3f} (1e-3), {shift_stress:.4f}")
print(f" twin rotation {np.degrees(tilt):.3f} deg: "
      f"{tilt_p:.3f} uC/cm2, {shift_tilt:.4f}")
print(f" Ps 2 % too high: {shift_ps:.4f}; D 2 % too high: {shift_d:.4f}")
print(f" wall volume share (not a shift), {wall_nm:.0f} nm per {domain_nm:.0f} nm: {wall_share:.4f}")
print("all assertions hold")
```

Printed output:

```
Variant order: x+ x- y+ y- z+ z-
Ps = 26.0 uC/cm2; e_c = 7.5, e_a = -3.5, D = 11.0 (1e-3)
Noise: 0.50 uC/cm2 and 0.10 (1e-3 strain)
True fractions: 0.10 0.05 0.06 0.04 0.75 0.00
Error-free polarization (uC/cm2): 1.30 0.52 19.50
Error-free strain (1e-3): -1.85 -2.40 4.75
Read polarization (uC/cm2): 1.10 0.90 20.10
Read strain (1e-3): -1.80 -2.45 4.60
Ranks with closure: P; strain; P+1 strain; P+2; P+3: 4 3 5 6 6
Singular values: 73.5 (three), 155.6 (two)
SD of total fraction without closure or bounds: 0.346
p = P/Ps of reading: 0.0423 0.0346 0.7731
g from reading with closure: 0.1591 0.1000 0.7409
Free fit: 0.1007 0.0584 0.0673 0.0327 0.7570 -0.0161
Bounded fit: 0.0997 0.0573 0.0663 0.0316 0.7451 0.0000
SD of each fraction, free fit: 0.0103
Covariance column of z- (1e-6): -6.9 -6.9 -6.9 -6.9 -78.7 106.2
Misfit free, rise, bounded: 0.750, 2.435, 3.185
Largest NNLS-enumeration gap, 300 readings: 5.6e-16
Interior resampled SD: 0.0103 0.0102 0.0104 0.0104 0.0102 0.0103
Resampled SD about bounded fit: 0.0102 0.0103 0.0103 0.0103 0.0082 0.0061
Resampled mean about bounded fit: 0.0994 0.0570 0.0660 0.0314 0.7420 0.0041
2.5 % points: 0.0794 0.0368 0.0458 0.0110 0.7247 0.0000
97.5 % points: 0.1197 0.0772 0.0862 0.0515 0.7571 0.0205
Absent variant: zero share 0.499, mean 0.00413
Clipped-normal mean s/sqrt(2 pi): 0.00411
Coverage of 95 % intervals, interior truth: 0.943 0.932 0.950 0.931 0.939 0.949
Coverage of 95 % intervals, example truth: 0.949 0.944 0.946 0.950 0.916 0.975
Polarization-only slack S at bounded fit: 0.1780
Minima from polarization of bounded fit: 0.0423 0.0000 0.0346 0.0000 0.7451 0.0000
Maxima from polarization of bounded fit: 0.1313 0.0890 0.1236 0.0890 0.8341 0.0890
Maxima from strain of bounded fit (minima are 0): 0.1570 0.1570 0.0979 0.0979 0.7451 0.7451
Range width for p = (0.3, -0.2, 0.5), rank 4: 5.6e-17
Neglected effects, largest fraction shift:
 1 kV/cm along x, eps_r 4000: 0.354 uC/cm2, 0.0068
 1 kV/cm along z, d33 strain only, 90 pm/V: 0.009 (1e-3), 0.0003
 10 MPa along z, elastic strain only: 0.160 (1e-3), 0.0064
 twin rotation 0.629 deg: 0.214 uC/cm2, 0.0041
 Ps 2 % too high: 0.0074; D 2 % too high: 0.0041
 wall volume share (not a shift), 5 nm per 1000 nm: 0.0050
all assertions hold
```
